# Schottky-barrier pinning slope from interface states across a thin gap: verification in Python

```python
"""Cowley-Sze pinning slope of a metal / gap / n-type semiconductor contact.

Result under test: S = d(barrier)/d(work function) = 1/(1 + alpha),
alpha = e^2 D delta / eps0, with
  D      interface states per area and energy (uniform),
  delta  gap thickness, eps0 its permittivity,
  barrier = S (phi_m - chi) + (1 - S)(Eg - phi0) without depletion charge,
  phi_m  metal work function, chi electron affinity, Eg band gap,
  phi0   neutral level of the states above the valence edge.
Energies are in eV, all other internal quantities in SI units.
The formulas are compared with numerical solutions of Poisson's equation.
Material inputs are rough typical values for n-type CdTe.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
D = 1e14 * 1e4             # states / (m^2 eV)
delta = 0.5e-9
Eg, chi, phi0 = 1.5, 4.4, 0.8
eps_r, mass_ratio = 10.0, 0.1
eps_s, mass = eps_r * eps0, mass_ratio * const.m_e
N = 1e16 * 1e6             # donors / m^3
T_room = 300.0
phi_low, phi_high = 4.3, 5.3


def thermal(T):
    """Thermal energy and bulk distance from Fermi level to conduction edge."""
    kT = const.k * T / e
    Nc = 2 * (mass * const.k * T / (2 * np.pi * hbar**2))**1.5
    return kT, kT * np.log(Nc / N)


def alpha_of(dos, thickness=delta, eps_gap=eps0):
    return e * dos * thickness / eps_gap


def simple_barrier(phi_m, dos=D):
    s = 1 / (1 + alpha_of(dos))
    return s * (phi_m - chi) + (1 - s) * (Eg - phi0)


def depletion_charge(barrier, T=T_room):
    kT, Vn = thermal(T)
    return np.sqrt(2 * e * eps_s * N * (barrier - Vn - kT))


def depletion_barrier(phi_m, dos, T=T_room):
    """Barrier from the closed formula with depletion charge included."""
    kT, Vn = thermal(T)
    s = 1 / (1 + alpha_of(dos))
    return brentq(lambda b: b - simple_barrier(phi_m, dos)
                  + s * delta * depletion_charge(b, T) / eps0,
                  Vn + kT + 1e-9, 1.45, xtol=1e-13)


def poisson_barrier(phi_m, dos, T=T_room):
    """Barrier from nonlinear Poisson equation and summed Fermi occupation."""
    kT, Vn = thermal(T)
    n_gap, length = 5, 900e-9
    x = np.concatenate([np.linspace(0, delta, n_gap + 1),
                        delta + length * np.linspace(0, 1, 401)[1:]**2])
    dx = np.diff(x)
    in_semi = np.arange(len(dx)) >= n_gap
    g = np.where(in_semi, eps_s, eps0) / dx
    width = np.zeros(len(x))
    width[:-1] += np.where(in_semi, dx / 2, 0)
    width[1:] += np.where(in_semi, dx / 2, 0)
    dE = Eg / 3000
    energies = (np.arange(3000) + 0.5) * dE
    # level = local vacuum level measured from the common Fermi level
    level = chi + Vn + 0.5 * np.clip(1 - (x - delta) / 250e-9, 0, 1)**2
    level[:n_gap + 1] = np.linspace(phi_m, level[n_gap], n_gap + 1)
    level[-1] = chi + Vn
    for _ in range(200):
        electrons = np.exp(-(level - chi - Vn) / kT)
        charge = width * e * N * (1 - electrons)
        slope = width * e * N * electrons / kT
        fermi = Eg - (level[n_gap] - chi)
        occupation = 1 / (1 + np.exp((energies - fermi) / kT))
        charge[n_gap] -= e * dos * (occupation.sum() * dE - phi0)
        slope[n_gap] += e * dos
        residual = np.diff(g * np.diff(level)) - charge[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = g[1:-1]
        band[1] = -g[:-1] - g[1:] - slope[1:-1]
        band[2, :-1] = g[1:-1]
        step = np.clip(solve_banded((1, 1), band, -residual), -0.2, 0.2)
        level[1:-1] += step
        if np.max(np.abs(step)) < 1e-10:
            return level[n_gap] - chi
    raise RuntimeError("Poisson iteration did not converge")


def poisson_slope(phi_m, dos, T=T_room, h=0.05):
    return (poisson_barrier(phi_m + h, dos, T)
            - poisson_barrier(phi_m - h, dos, T)) / (2 * h)


kT, Vn = thermal(T_room)
alpha = alpha_of(D)
S = 1 / (1 + alpha)
assert abs(S - 0.10) < 0.005

# Barriers and slopes: Poisson solution against closed formulas
for phi_m in (phi_low, phi_high):
    assert abs(poisson_barrier(phi_m, D) - depletion_barrier(phi_m, D)) < 5e-5
phi_test = 5.1
slopes = {}
for dos in (0.0, D / 100, D / 10, D / 2, D, 2 * D):
    b = depletion_barrier(phi_test, dos)
    W = depletion_charge(b) / (e * N)
    extra = delta * eps_s / (eps0 * W)
    slopes[dos] = poisson_slope(phi_test, dos)
    assert abs(1 / slopes[dos] - 1 - alpha_of(dos) - extra) < 0.02 * extra
assert abs(slopes[D] / S - 1) < 0.005   # depletion is a small correction here
slope_hot = poisson_slope(phi_test, D, 400.0)
assert abs(slope_hot / S - 1) < 0.005


# States spread into the semiconductor, and a Thomas-Fermi metal whose
# electrons are confined behind its surface (no spill-out)
def spread_formula(depth, screening):
    z = 2 * np.sqrt(e * D * depth / eps_s)
    return 1 / (iv(0, z) + (delta + screening) * eps_r
                * z * iv(1, z) / (2 * depth))


def spread_numerical(depth, screening):
    metal = np.linspace(-20 * screening, 0, 1001)
    semi = delta + np.linspace(0, 25 * depth, 4001)
    x = np.concatenate([metal, semi])
    dx, mid = np.diff(x), (x[1:] + x[:-1]) / 2
    eps = np.where(mid > delta, eps_s, eps0)
    in_metal = mid < 0
    k = np.where(in_metal, eps0 / screening**2, 0.0)
    inside = mid > delta
    k[inside] = e * D / depth * np.exp(-(mid[inside] - delta) / depth)
    g, half = eps / dx, k * dx / 2
    band = np.zeros((3, len(x)))
    band[0, 1:] = -g
    band[2, :-1] = -g
    band[1, :-1] += g + half
    band[1, 1:] += g + half
    source = np.zeros(len(x))
    source[:-1] += half * in_metal
    source[1:] += half * in_metal
    return solve_banded((1, 1), band, source)[-1]


depth, screening = 0.3e-9, 0.05e-9
S_depth = spread_formula(depth, 0.0)
S_both = spread_formula(depth, screening)
assert abs(spread_numerical(depth, screening) / S_both - 1) < 1e-3
assert abs(spread_formula(1e-14, 0.0) / S - 1) < 1e-3

# Image-force lowering and its effect on the apparent slope
barrier_high = depletion_barrier(phi_high, D)
Q_dep = depletion_charge(barrier_high)
W = Q_dep / (e * N)
field_semi = Q_dep / eps_s


def image_lowering(barrier):
    return np.sqrt(e * depletion_charge(barrier) / eps_s / (4 * np.pi * eps_s))


lowering = image_lowering(barrier_high)
search = minimize_scalar(
    lambda nm: field_semi * nm * 1e-9 + e / (16 * np.pi * eps_s * nm * 1e-9),
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-8})
assert abs(search.fun / lowering - 1) < 1e-6
bending = barrier_high - Vn - kT
image_factor = 1 - lowering / (4 * bending)
h = 1e-4
numerical_factor = 1 - (image_lowering(barrier_high + h)
                        - image_lowering(barrier_high - h)) / (2 * h)
assert abs(numerical_factor - image_factor) < 1e-6

# Tunnelling energy of the depletion layer: exponent = bending / E00
E00 = hbar / 2 * np.sqrt(N / (mass * eps_s))
W_par = np.sqrt(2 * eps_s * bending / (e * N))
exponent = quad(lambda s: 2 * W_par / hbar
                * np.sqrt(2 * mass * e * bending * (1 - s)**2), 0, 1)[0]
assert abs(exponent * E00 / bending - 1) < 1e-8

# Non-degenerate bulk: Fermi-Dirac electron density against donor density
integral = quad(lambda t: np.sqrt(t) / (1 + np.exp(t + Vn / kT)), 0, 60)[0]
density = (2 * mass * kT * e / hbar**2)**1.5 / (2 * np.pi**2) * integral
assert abs(density / N - 1) < 0.01

# Transmission of the gap by matching waves at a square barrier of mean height
height = (phi_high + chi + barrier_high) / 2
kinetic = 5.0
kappa = np.sqrt(2 * const.m_e * e * height) / hbar
k_in = np.sqrt(2 * const.m_e * e * kinetic) / hbar
ratio, down, up = kappa / k_in, np.exp(-kappa * delta), np.exp(kappa * delta)
matrix = np.array([[1, -1, -1, 0],
                   [-1j, ratio, -ratio, 0],
                   [0, down, up, -1],
                   [0, -ratio * down, ratio * up, -1j]], dtype=complex)
wave = np.linalg.solve(matrix, np.array([-1, -1j, 0, 0], dtype=complex))
transmission = abs(wave[3])**2
prefactor = transmission / np.exp(-2 * kappa * delta)
assert 1 < prefactor < 5
attempt_energy = 1.0
fill_time = const.h / (attempt_energy * e * transmission)

D_exact = eps0 * (1 / 0.10 - 1) / (e * delta)

print(f"State density D: {D/1e4:.2e} 1/(cm^2 eV)")
print(f"Gap thickness: {delta*1e9:.2f} nm")
print(f"Vacuum permittivity: {eps0:.5e} F/m")
print(f"State capacitance e^2 D: {e*D:.5f} F/m^2")
print(f"Gap capacitance eps0/delta: {eps0/delta:.6f} F/m^2")
print(f"alpha: {alpha:.4f} (no unit)")
print(f"Pinning slope S: {S:.4f} (no unit)")
print(f"D for S = 0.10 exactly: {D_exact/1e4:.3e} 1/(cm^2 eV)")
print(f"Rough CdTe: Eg {Eg}, chi {chi}, phi0 {phi0} eV")
print(f"Rough CdTe: permittivity {eps_r}, mass {mass_ratio} (ratios)")
print(f"Donors {N/1e6:.1e} 1/cm^3, temperature {T_room:.0f} K")
print(f"kT {kT:.5f} eV, bulk Ec-EF {Vn:.4f} eV")
for phi_m in (phi_low, phi_high):
    b = simple_barrier(phi_m)
    drop = phi_m - chi - b
    number = D * (Eg - phi0 - b) / 1e4
    print(f"Work function {phi_m} eV: phi_m-chi {phi_m-chi:.3f} eV")
    print(f"  barrier, simple formula: {b:.4f} eV")
    print(f"  barrier, Poisson solution: {poisson_barrier(phi_m, D):.4f} eV")
    print(f"  gap energy drop: {drop:.4f} eV")
    print(f"  gap field magnitude: {abs(drop)/delta/1e8:.2f} MV/cm")
    print(f"  excess electrons in states: {number:.3e} 1/cm^2")
print(f"Slopes below from Poisson at work function {phi_test} eV")
for dos, value in slopes.items():
    print(f"  D {dos/1e4:.1e} 1/(cm^2 eV): slope {value:.4f},"
          f" simple {1/(1+alpha_of(dos)):.4f}")
print(f"Slope at 400 K, Poisson: {slope_hot:.4f}")
print(f"Depletion numbers below: work function {phi_high} eV")
print(f"Depletion charge: {Q_dep*100:.4f} uC/cm^2, width {W*1e9:.1f} nm")
print(f"Barrier shift by depletion: "
      f"{(barrier_high-simple_barrier(phi_high))*1e3:.2f} meV")
print(f"Extra term delta eps_s/(eps0 W): {delta*eps_r/W:.4f}")
print(f"Rough state depth {depth*1e9:.2f}, screening {screening*1e9:.2f} nm")
print(f"Slope of level beyond the states, state depth only: {S_depth:.4f}")
print(f"Slope of level beyond the states, depth and metal screening, no spill-out: {S_both:.4f}")
print(f"Slope for gap permittivity 2, states in a single sheet: {1/(1+alpha_of(D, delta, 2*eps0)):.4f}")
print(f"Semiconductor peak field: {field_semi/1e8:.4f} MV/cm")
print(f"Image lowering, ideal metal: {lowering*1e3:.1f} meV")
print(f"Image factor on slope, ideal metal: {image_factor:.4f}")
print(f"Depletion tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"Fermi-Dirac density / donor density: {density/N:.4f}")
print(f"Mean barrier above electron energy {height:.2f} eV, kinetic energy outside gap {kinetic:.1f} eV")
print(f"Gap transmission without image force: {transmission:.2e}, prefactor {prefactor:.2f}")
print(f"Filling time without image force, attempt energy {attempt_energy} eV: "
      f"{fill_time*1e9:.2f} ns")
print("tests ok")
```

Printed output:

```
State density D: 1.00e+14 1/(cm^2 eV)
Gap thickness: 0.50 nm
Vacuum permittivity: 8.85419e-12 F/m
State capacitance e^2 D: 0.16022 F/m^2
Gap capacitance eps0/delta: 0.017708 F/m^2
alpha: 9.0476 (no unit)
Pinning slope S: 0.0995 (no unit)
D for S = 0.10 exactly: 9.947e+13 1/(cm^2 eV)
Rough CdTe: Eg 1.5, chi 4.4, phi0 0.8 eV
Rough CdTe: permittivity 10.0, mass 0.1 (ratios)
Donors 1.0e+16 1/cm^3, temperature 300 K
kT 0.02585 eV, bulk Ec-EF 0.1131 eV
Work function 4.3 eV: phi_m-chi -0.100 eV
  barrier, simple formula: 0.6204 eV
  barrier, Poisson solution: 0.6183 eV
  gap energy drop: -0.7204 eV
  gap field magnitude: 14.41 MV/cm
  excess electrons in states: 7.962e+12 1/cm^2
Work function 5.3 eV: phi_m-chi 0.900 eV
  barrier, simple formula: 0.7199 eV
  barrier, Poisson solution: 0.7176 eV
  gap energy drop: 0.1801 eV
  gap field magnitude: 3.60 MV/cm
  excess electrons in states: -1.991e+12 1/cm^2
Slopes below from Poisson at work function 5.1 eV
  D 0.0e+00 1/(cm^2 eV): slope 0.9799, simple 1.0000
  D 1.0e+12 1/(cm^2 eV): slope 0.9001, simple 0.9170
  D 1.0e+13 1/(cm^2 eV): slope 0.5195, simple 0.5250
  D 5.0e+13 1/(cm^2 eV): slope 0.1804, simple 0.1810
  D 1.0e+14 1/(cm^2 eV): slope 0.0993, simple 0.0995
  D 2.0e+14 1/(cm^2 eV): slope 0.0523, simple 0.0524
Slope at 400 K, Poisson: 0.0993
Depletion numbers below: work function 5.3 eV
Depletion charge: 0.0405 uC/cm^2, width 252.9 nm
Barrier shift by depletion: -2.28 meV
Extra term delta eps_s/(eps0 W): 0.0198
Rough state depth 0.30, screening 0.05 nm
Slope of level beyond the states, state depth only: 0.0749
Slope of level beyond the states, depth and metal screening, no spill-out: 0.0688
Slope for gap permittivity 2, states in a single sheet: 0.1810
Semiconductor peak field: 0.0458 MV/cm
Image lowering, ideal metal: 25.7 meV
Image factor on slope, ideal metal: 0.9889
Depletion tunnelling energy E00: 1.86 meV
Fermi-Dirac density / donor density: 0.9956
Mean barrier above electron energy 5.21 eV, kinetic energy outside gap 5.0 eV
Gap transmission without image force: 3.34e-05, prefactor 4.00
Filling time without image force, attempt energy 1.0 eV: 0.12 ns
tests ok
```
